# Which permittivity corrects the vertical ionisation of a neutral silica defect?: test program

```python
"""
Result under test: when a neutral defect in silica is ionised with all nuclei
frozen, the leading finite-size correction of a cubic supercell is
    alpha*K/(2*eps_inf*L),
with the electronic permittivity eps_inf, not the static one eps_static.
K = e^2/(4 pi eps0) in eV nm, L = cell side in nm, alpha = Madelung constant of
a simple cubic lattice of unit charges in a neutralising background.
Correction = energy of the isolated defect minus energy of the periodic cell.

The test model has electronic and ionic polarisation, both weakened near the
defect. Periodic energies come from a three-dimensional field solution, isolated
energies from Gauss's law and radial quadrature.
Lengths are in nm, energies in eV, charges in units of e.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.special import erf, erfc

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
eps_inf, eps_static = 2.1, 3.9                         # rough values for silica
L_main = 1.5                                           # nm
sigma = 0.08          # nm, width of the Gaussian defect charge
cavity_width = 0.12   # nm, range of the weakened polarisability
cavity_depth = 0.5    # fraction of polarisability missing at the centre
spacing = 0.05        # nm, grid spacing


def lattice_potential(point, eta=2.0, nmax=5):
    """Zero-average potential of a unit cubic lattice of unit charges (Ewald).
    At the origin the potential of the charge located there is left out."""
    point = np.array(point, float)
    n = np.arange(-nmax, nmax + 1)
    cells = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    dist = np.linalg.norm(cells - point, axis=1)
    dist = dist[dist > 1e-12]
    total = np.sum(erfc(eta * dist) / dist) - np.pi / eta**2
    G = 2 * np.pi * cells[np.any(cells != 0, axis=1)]
    G2 = np.sum(G**2, axis=1)
    total += np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * eta**2)) * np.cos(G @ point))
    if np.allclose(point, 0):
        total -= 2 * eta / np.sqrt(np.pi)
    return total


def local_response(r):
    """Electronic permittivity and ionic part of the permittivity at radius r."""
    weight = 1 - cavity_depth * np.exp(-(r / cavity_width)**2)
    return 1 + (eps_inf - 1) * weight, (eps_static - eps_inf) * weight


def isolated_energy(charge, ion_charge):
    """Isolated defect of given charge, ions frozen as relaxed for ion_charge."""
    def density(r):
        enclosed = (erf(r / (np.sqrt(2) * sigma))
                    - np.sqrt(2 / np.pi) * r / sigma * np.exp(-r**2 / (2 * sigma**2)))
        D = enclosed / r**2
        electronic, ionic = local_response(r)
        p = ion_charge * ionic * D / (electronic + ionic)   # 4 pi P_ion
        E = (charge * D - p) / electronic
        return 0.5 * r**2 * (electronic * E**2 + p**2 / ionic)
    parts = [(1e-4, 0.3), (0.3, 1.0), (1.0, np.inf)]
    return K * sum(quad(density, a, b, epsabs=1e-11, epsrel=1e-10)[0] for a, b in parts)


class PeriodicCell:
    def __init__(self, L):
        self.N = N = int(round(L / spacing))
        assert N % 2 == 0
        self.h = h = L / N
        x = np.arange(N) * h
        x = np.where(x > L / 2, x - L, x)
        r = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2)
        self.rho = np.exp(-r**2 / (2 * sigma**2)) / (2 * np.pi * sigma**2)**1.5
        self.electronic, self.ionic = local_response(r)
        k = 2 * np.pi * np.fft.fftfreq(N, h)
        k[N // 2] = 0
        kz = 2 * np.pi * np.fft.rfftfreq(N, h)
        kz[-1] = 0
        self.k = [k[:, None, None], k[None, :, None], kz[None, None, :]]
        k2 = sum(c**2 for c in self.k)
        self.inv_k2 = np.where(k2 > 0, 1 / np.where(k2 > 0, k2, 1), 0)
        relaxed_field, _ = self.solve(self.electronic + self.ionic, 1.0, 0.0)
        self.p_unit = self.ionic * relaxed_field   # 4 pi P_ion relaxed for charge 1

    def solve(self, eps, charge, p):
        """Solve div(eps E + p) = 4 pi (rho - background); return E and potential."""
        shape = (self.N,) * 3
        source = 4 * np.pi * charge * rfftn(self.rho)
        eps_ref = 0.5 * (eps.max() + eps.min())
        phi_k = np.zeros_like(source)
        E = np.zeros((3,) + shape)
        for _ in range(20):
            D = eps * E + p
            div = sum(1j * self.k[a] * rfftn(D[a]) for a in range(3))
            step = (source - div) * self.inv_k2 / eps_ref
            phi_k = phi_k + step
            E = np.array([irfftn(-1j * self.k[a] * phi_k, s=shape) for a in range(3)])
        assert np.abs(step).max() < 1e-8 * np.abs(phi_k).max()
        return E, irfftn(phi_k, s=shape)

    def energy(self, charge, ion_charge):
        p = ion_charge * self.p_unit
        E, phi = self.solve(self.electronic, charge, p)
        value = np.sum(self.electronic * E**2 + p**2 / self.ionic)
        return K * value * self.h**3 / (8 * np.pi), K * phi


def point_correction(L, charge, ion_charge):
    """Leading correction for ions relaxed at ion_charge and then frozen."""
    step = charge - ion_charge
    bracket = (ion_charge**2 + 2 * ion_charge * step) / eps_static + step**2 / eps_inf
    return alpha * K / (2 * L) * bracket


alpha = -lattice_potential([0, 0, 0])
assert abs(alpha + lattice_potential([0, 0, 0], eta=2.6, nmax=6)) < 1e-9
v_corner = lattice_potential([0.5, 0.5, 0.5])
v_face = lattice_potential([0.5, 0, 0])

corr_inf = alpha * K / (2 * eps_inf * L_main)
corr_static = alpha * K / (2 * eps_static * L_main)
shortfall = corr_inf - corr_static

# Four combinations of defect charge and the charge for which ions are relaxed
states = {"vertical, 0 to 1": (1, 0), "relaxed charge 1": (1, 1),
          "neutral, ions of 1": (0, 1), "charge 2, ions of 1": (2, 1)}
isolated = {name: isolated_energy(*s) for name, s in states.items()}
sizes = [1.2, 1.5, 2.0, 2.4]
true_error = {}
for L in sizes:
    cell = PeriodicCell(L)
    for name, s in states.items():
        if L != L_main and name != "vertical, 0 to 1":
            continue
        cell_energy, phi = cell.energy(*s)
        true_error[L, name] = isolated[name] - cell_energy
        if L == L_main and name == "vertical, 0 to 1":
            half = cell.N // 2
            phi_corner, phi_face = phi[half, half, half], phi[half, 0, 0]

# The leading formula holds up to the small finite-extent term
for name, s in states.items():
    formula = point_correction(L_main, *s)
    assert abs(true_error[L_main, name] - formula) < 0.02 * formula + 0.003, name
vertical = {L: true_error[L, "vertical, 0 to 1"] for L in sizes}
remainder = {L: vertical[L] - point_correction(L, 1, 0) for L in sizes}
scaled = [remainder[L] * L**3 for L in sizes]
assert max(scaled) - min(scaled) < 0.1 * abs(np.mean(scaled))
true_shortfall = vertical[L_main] - corr_static
assert abs(true_shortfall - 0.30) < 0.02

# Potential alignment with the right and with the wrong permittivity
def alignment(eps, phi_value, v):
    return phi_value - K * v / (eps * L_main)

C_inf = [alignment(eps_inf, phi_corner, v_corner), alignment(eps_inf, phi_face, v_face)]
C_sta = [alignment(eps_static, phi_corner, v_corner),
         alignment(eps_static, phi_face, v_face)]
left_inf = vertical[L_main] - (corr_inf - C_inf[0])
left_static = vertical[L_main] - (corr_static - C_sta[0])
left_formula = K / L_main * (1 / eps_inf - 1 / eps_static) * (alpha / 2 + v_corner)
assert abs(left_inf) < 0.002
assert abs(left_static - left_formula) < 0.002
assert abs(C_inf[0] - C_inf[1]) < 0.002 < 0.05 < abs(C_sta[0] - C_sta[1])

# Cell size at which the wrong permittivity, without alignment, costs only 0.05 eV
target = 0.05
L_needed = L_main * shortfall / target
density, molar_mass = 2.2, 60.0    # g/cm3 and g/mol, rough values for silica
atoms_per_nm3 = 3 * density / molar_mass * const.N_A * 1e-21

# Neglected effect: image charge in nearby silicon, from boundary matching
eps_si, depth = 11.7, 1.0          # rough permittivity of silicon; depth in nm
def reflected(k):
    incoming = np.exp(-k * depth)
    matrix = [[1.0, -1.0], [eps_inf, eps_si]]
    amplitude = np.linalg.solve(matrix, [-incoming / eps_inf, incoming])[0]
    return amplitude * incoming
image_matched = 0.5 * K * quad(reflected, 0, 40)[0]
image = K / (4 * eps_inf * depth) * (eps_inf - eps_si) / (eps_inf + eps_si)
assert abs(image - image_matched) < 1e-6

# Neglected effect: spread of vertical energies from ionic motion
relaxation = isolated["vertical, 0 to 1"] - isolated["relaxed charge 1"]
phonon = 0.13                      # eV, rough energy of a stretching mode
n = np.arange(160)
X = np.diag(np.sqrt(n[1:] / 2), 1)
X = X + X.T
coupling = np.sqrt(2 * relaxation * phonon)
ground = np.linalg.eigvalsh(np.diag(phonon * (n + 0.5)) + coupling * X)[0]
assert abs(0.5 * phonon - ground - relaxation) < 1e-6
spread = {}
for T in (300, 400):
    kT = const.k * T / const.e
    weights = np.exp(-phonon * n / kT)
    weights /= weights.sum()
    variance = coupling**2 * np.sum(weights * np.diag(X @ X))
    spread[T] = np.sqrt(relaxation * phonon / np.tanh(phonon / (2 * kT)))
    assert abs(variance - spread[T]**2) < 1e-8

# Neglected effects: uncertainty of eps_inf, field strength half a cell away
eps_change = 0.1
corr_change = corr_inf - alpha * K / (2 * (eps_inf + eps_change) * L_main)
field = K / (eps_inf * (L_main / 2)**2) * 10           # V/nm to MV/cm

print(f"K = e^2/(4 pi eps0): {K:.5f} eV nm")
print(f"Madelung constant alpha: {alpha:.5f}")
print(f"electronic, static permittivity: {eps_inf}, {eps_static}")
print(f"cell side: {L_main} nm = {10 * L_main:.0f} angstrom")
print(f"unscreened alpha K/(2L): {alpha * K / (2 * L_main):.4f} eV")
print(f"correction with electronic permittivity: {corr_inf:.4f} eV")
print(f"correction with static permittivity: {corr_static:.4f} eV")
print(f"undercorrection, point formula: {shortfall:.4f} eV")
print(f"undercorrection as share of correct value: {100 * shortfall / corr_inf:.1f} %")
print(f"model charge width sigma: {sigma} nm; grid spacing: {spacing} nm")
print(f"weakened region: width {cavity_width} nm, depth {cavity_depth}")
print("state at 1.5 nm: true model error, leading formula (eV)")
for name, s in states.items():
    print(f"  {name}: {true_error[L_main, name]:.4f}, {point_correction(L_main, *s):.4f}")
print(f"undercorrection against true model error: {true_shortfall:.4f} eV")
print("vertical case: L (nm), true error, electronic, static (eV)")
for L in sizes:
    print(f"  {L:.1f}: {vertical[L]:.4f}, {alpha * K / (2 * eps_inf * L):.4f}, "
          f"{alpha * K / (2 * eps_static * L):.4f}")
print(f"finite-extent remainder at 1.5 nm: {1000 * remainder[L_main]:.2f} meV")
print(f"remainder times L^3, min and max: {min(scaled):.5f}, {max(scaled):.5f} eV nm^3")
print(f"reduced potential v at corner, face centre: {v_corner:.4f}, {v_face:.4f}")
print(f"C, electronic (corner, face): {C_inf[0]:.4f}, {C_inf[1]:.4f} eV")
print(f"C, static (corner, face): {C_sta[0]:.4f}, {C_sta[1]:.4f} eV")
print(f"error left after alignment at corner, electronic: {1000 * left_inf:.3f} meV")
print(f"error left after alignment at corner, static: {left_static:.4f} eV")
print(f"same from formula: {left_formula:.4f} eV")
print(f"cell side for {target} eV static-permittivity error, no alignment: {L_needed:.2f} nm")
print(f"rough atoms in 1.5 nm cell: {atoms_per_nm3 * L_main**3:.0f}")
print(f"rough atoms in that larger cell: {atoms_per_nm3 * L_needed**3:.0f}")
print(f"change of correction if eps_inf rises by {eps_change}: {-corr_change:.4f} eV")
print(f"field of the charge at L/2: {field:.1f} MV/cm")
print(f"silicon permittivity, defect depth: {eps_si}, {depth} nm")
print(f"image energy near silicon: {image:.4f} eV")
print(f"model ionic relaxation energy: {relaxation:.3f} eV")
print(f"phonon energy used: {phonon} eV")
print(f"rms spread of vertical energy, 300 K: {spread[300]:.3f} eV")
print(f"rms spread of vertical energy, 400 K: {spread[400]:.3f} eV")
print("checks complete")
```

It prints:

```
K = e^2/(4 pi eps0): 1.43996 eV nm
Madelung constant alpha: 2.83730
electronic, static permittivity: 2.1, 3.9
cell side: 1.5 nm = 15 angstrom
unscreened alpha K/(2L): 1.3619 eV
correction with electronic permittivity: 0.6485 eV
correction with static permittivity: 0.3492 eV
undercorrection, point formula: 0.2993 eV
undercorrection as share of correct value: 46.2 %
model charge width sigma: 0.08 nm; grid spacing: 0.05 nm
weakened region: width 0.12 nm, depth 0.5
state at 1.5 nm: true model error, leading formula (eV)
  vertical, 0 to 1: 0.6410, 0.6485
  relaxed charge 1: 0.3453, 0.3492
  neutral, ions of 1: 0.2957, 0.2993
  charge 2, ions of 1: 1.6770, 1.6961
undercorrection against true model error: 0.2918 eV
vertical case: L (nm), true error, electronic, static (eV)
  1.2: 0.7960, 0.8106, 0.4365
  1.5: 0.6410, 0.6485, 0.3492
  2.0: 0.4832, 0.4864, 0.2619
  2.4: 0.4035, 0.4053, 0.2182
finite-extent remainder at 1.5 nm: -7.50 meV
remainder times L^3, min and max: -0.02533, -0.02531 eV nm^3
reduced potential v at corner, face centre: -0.8019, -0.0959
C, electronic (corner, face): 0.0075, 0.0074 eV
C, static (corner, face): -0.1617, -0.0128 eV
error left after alignment at corner, electronic: 0.012 meV
error left after alignment at corner, static: 0.1301 eV
same from formula: 0.1301 eV
cell side for 0.05 eV static-permittivity error, no alignment: 8.98 nm
rough atoms in 1.5 nm cell: 224
rough atoms in that larger cell: 47960
change of correction if eps_inf rises by 0.1: -0.0295 eV
field of the charge at L/2: 12.2 MV/cm
silicon permittivity, defect depth: 11.7, 1.0 nm
image energy near silicon: -0.1193 eV
model ionic relaxation energy: 1.128 eV
phonon energy used: 0.13 eV
rms spread of vertical energy, 300 K: 0.385 eV
rms spread of vertical energy, 400 K: 0.392 eV
checks complete
```
